# Why an initial silicide layer lowers the apparent parabolic growth exponent: a program that tests the result

```python
"""Parabolic silicide growth with a layer present before the anneal.

Result under test: if dx/dt = K/(2x) and x(0) = x0, the log-log exponent
    n = d ln x / d ln t = (1/2) t/(t + t0),   t0 = x0^2/K,
lies below 1/2 and approaches it with deficit t0/(2t).
x: total silicide thickness (nm), t: time at temperature (s),
K: parabolic constant (nm^2/s), s: extra series resistance expressed
as a silicide thickness (nm), delta: fractional metal excess across the layer,
D: metal diffusivity in the silicide (nm^2/s), with K = 2 D delta.
Exponents are measured on numerically integrated growth curves and
compared with the closed formulas.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

kB = physical_constants["Boltzmann constant in eV/K"][0]

# Rough typical parameters for the Ni2Si regime
E_act = 1.5            # eV
K_pref_cm2 = 1.0       # cm^2/s
K_pref = K_pref_cm2 * 1e14   # nm^2/s
T_anneal = 550.0       # K
T_cool = 520.0         # K
x0 = 20.0              # nm
ni_film = 100.0        # nm, nickel as deposited
silicide_per_ni = 1.5  # nm of silicide per nm of nickel
times = 60.0 * 2.0 ** np.arange(7)


def parabolic_constant(T):
    return K_pref * np.exp(-E_act / (kB * T))


K = parabolic_constant(T_anneal)
t0 = x0**2 / K


def grow(t_list, s=0.0, rate=K):
    """Thickness at increasing times, by integration of the rate law."""
    t_list = np.asarray(t_list, float)
    sol = solve_ivp(lambda t, x: rate / (2 * (x + s)), (0, t_list[-1]), [x0],
                    method="DOP853", rtol=1e-12, atol=1e-10, t_eval=t_list)
    assert sol.success
    return sol.y[0]


def measured_exponent(t, s=0.0, subtract=0.0, h=0.02):
    """Centred difference of ln(x - subtract) against ln t."""
    low, high = grow([t * np.exp(-h), t * np.exp(h)], s) - subtract
    return np.log(high / low) / (2 * h)


# Local exponent, its approach to one half, and the subtracted thickness
x_data = grow(times)
n_data = np.array([measured_exponent(t) for t in times])
n_formula = 0.5 * times / (times + t0)
assert np.allclose(n_data, n_formula, atol=2e-5)
assert np.allclose(n_data, 0.5 * (1 - (x0 / x_data)**2), atol=2e-5)
assert abs(measured_exponent(t0) - 0.25) < 2e-5
t_late = 1000 * t0
assert abs((0.5 - measured_exponent(t_late)) * 2 * t_late / t0 - 1) < 3e-3
t_049 = brentq(lambda t: measured_exponent(t) - 0.49, 5 * t0, 500 * t0)
x_049 = grow([t_049])[0]
eps = 0.01
assert abs(t_049 / (t0 * (1 / (2 * eps) - 1)) - 1) < 1e-3
assert abs(x_049 / (x0 / np.sqrt(2 * eps)) - 1) < 1e-3
n_sub = np.array([measured_exponent(t, subtract=x0) for t in times])
assert np.allclose(n_sub, 0.5 * (1 + x0 / x_data), atol=1e-4)

# Straight-line fits to the sampled growth curve
fit = np.polyfit(np.log(times), np.log(x_data), 1)
fit_error = np.max(np.abs(np.exp(np.polyval(fit, np.log(times)))
                         / x_data - 1))
assert n_data.min() < fit[0] < n_data.max() < 0.5
K_cool = parabolic_constant(T_cool)
fit_cool = np.polyfit(np.log(times), np.log(grow(times, rate=K_cool)), 1)[0]
assert fit_cool < fit[0]
K_fit, intercept = np.polyfit(times, x_data**2, 1)
x0_fit = np.sqrt(intercept)
assert abs(K_fit / K - 1) < 1e-6 and abs(x0_fit / x0 - 1) < 1e-6


# Extra series resistance: slow interface (s > 0) or leaky old layer (s < 0)
def deficit_formula(x, s):
    return (x0**2 + 2 * s * x0 - s * x) / (2 * x * (x + s))


for s_test in (-10.0, 1.0, 10.0):
    for t in times:
        deficit = 0.5 - measured_exponent(t, s_test)
        x_here = grow([t], s_test)[0]
        assert abs(deficit - deficit_formula(x_here, s_test)) < 3e-5
        if s_test < 0:
            assert deficit > 0
s_slow = 10.0
t_cross = brentq(lambda t: measured_exponent(t, s_slow) - 0.5, 1e3, 1e5)
x_cross = grow([t_cross], s_slow)[0]
assert abs(x_cross - (2 * x0 + x0**2 / s_slow)) < 0.1
t_far = 2e8
x_far = grow([t_far], s_slow)[0]
excess = measured_exponent(t_far, s_slow) - 0.5
assert abs(excess * 2 * x_far / s_slow - 1) < 0.02

# Full diffusion with a moving silicide/silicon boundary
delta = 0.02
D = K / (2 * delta)
cells = 60
xi = np.linspace(0, 1, cells + 1)
dxi = xi[1]


def moving_boundary(t, y):
    x = y[-1]
    u = np.concatenate(([delta], y[:-1], [0.0]))
    speed = -D * (3 * u[-1] - 4 * u[-2] + u[-3]) / (2 * dxi * x)
    curvature = (u[2:] - 2 * u[1:-1] + u[:-2]) / dxi**2
    gradient = (u[2:] - u[:-2]) / (2 * dxi)
    du = D * curvature / x**2 + xi[1:-1] * speed * gradient / x
    return np.append(du, speed)


start = np.append(delta * (1 - xi[1:-1]), x0)
diffusion = solve_ivp(moving_boundary, (0, 4100), start, method="BDF",
                      rtol=1e-8, atol=1e-10, dense_output=True)
assert diffusion.success


def x_diffusion(t):
    return diffusion.sol(t)[-1]


K_diffusion = (x_diffusion(3840)**2 - x_diffusion(600)**2) / 3240
K_loss = 1 - K_diffusion / K
assert abs(K_loss - delta / 3) < 0.1 * delta
for t in times:
    h = 0.05
    slope = np.log(x_diffusion(t * np.exp(h))
                   / x_diffusion(t * np.exp(-h))) / (2 * h)
    assert abs(slope - 0.5 * (1 - (x0 / x_diffusion(t))**2)) < 3e-3

# Heating ramp: growth before the hold, and a clock started too early
T_start, heating_rate = 300.0, 5.0
t_ramp = (T_anneal - T_start) / heating_rate
t_equiv = quad(lambda T: parabolic_constant(T) / K / heating_rate,
               T_start, T_anneal)[0]
lag = t_ramp - t_equiv
clock = t_ramp + times[0]


def ramp_rate(t, x):
    T = min(T_start + heating_rate * t, T_anneal)
    return parabolic_constant(T) / (2 * x)


h = 0.02
ramp = solve_ivp(ramp_rate, (0, clock * np.exp(h)), [x0], max_step=1.0,
                 rtol=1e-10, atol=1e-10,
                 t_eval=[clock * np.exp(-h), clock * np.exp(h)])
n_ramp = np.log(ramp.y[0, 1] / ramp.y[0, 0]) / (2 * h)
assert abs(n_ramp - 0.5 * clock / (clock + t0 - lag)) < 1e-3
ramp_growth = np.sqrt(x0**2 + K * t_equiv) - x0

# Nickel supply and temperature error
x_max = ni_film * silicide_per_ni
t_max = brentq(lambda t: grow([t])[0] - x_max, 100, 1e6)
n_max = measured_exponent(t_max)
assert x_data[-1] < x_max
K_shift = parabolic_constant(T_anneal + 3) / K - 1

print(f"activation energy: {E_act:.2f} eV")
print(f"prefactor of K: {K_pref_cm2:.1f} cm^2/s")
print(f"anneal temperature: {T_anneal:.0f} K")
print(f"thermal energy kT: {kB * T_anneal:.5f} eV")
print(f"old layer x0: {x0:.1f} nm")
print(f"parabolic constant K: {K:.3f} nm^2/s")
print(f"equivalent time t0: {t0:.1f} s")
for t, x, n in zip(times, x_data, n_data):
    print(f"t = {t:.0f} s: x = {x:.2f} nm, exponent n = {n:.4f}")
print(f"final thickness, converted: {10 * x_data[-1]:.0f} angstrom")
print(f"fitted exponent, all seven points: {fit[0]:.3f}")
print(f"largest misfit of that line: {100 * fit_error:.1f} % of x")
print(f"K at {T_cool:.0f} K: {K_cool:.3f} nm^2/s")
print(f"t0 at {T_cool:.0f} K: {x0**2 / K_cool:.0f} s")
print(f"fitted exponent at {T_cool:.0f} K: {fit_cool:.3f}")
print(f"K from x^2 against t: {K_fit:.3f} nm^2/s")
print(f"x0 from x^2 against t: {x0_fit:.2f} nm")
print(f"exponent of x - x0 at first time: {n_sub[0]:.3f}")
print(f"exponent of x - x0 at last time: {n_sub[-1]:.3f}")
print(f"time to reach n = 0.49: {t_049:.0f} s")
print(f"thickness at n = 0.49: {x_049:.1f} nm")
print("neglected effects:")
for s_test in (1.0, 10.0, -10.0):
    n_end = measured_exponent(times[-1], s_test)
    x_end = grow([times[-1]], s_test)[0]
    print(f"s = {s_test:.0f} nm: last x = {x_end:.2f} nm, n = {n_end:.4f}")
print(f"crossing of 1/2 for s = 1 nm: x = {2 * x0 + x0**2 / 1.0:.0f} nm")
print(f"crossing of 1/2 for s = 10 nm: x = {x_cross:.1f} nm")
print(f"time of that crossing: {t_cross:.0f} s")
print(f"metal excess delta (trial): {delta:.2f}")
print(f"diffusivity D for that delta: {D:.1f} nm^2/s")
print(f"loss of K by stored metal: {100 * K_loss:.2f} %")
print(f"ramp: from {T_start:.0f} K at {heating_rate:.0f} K/s")
print(f"ramp duration: {t_ramp:.0f} s")
print(f"ramp as time at anneal temperature: {t_equiv:.2f} s")
print(f"growth during ramp: {ramp_growth:.2f} nm")
print(f"lag if clock starts with ramp: {lag:.1f} s")
print(f"n at clock {clock:.0f} s with that lag: {n_ramp:.3f}")
print(f"change of K for 3 K too hot: {100 * K_shift:.1f} %")
print(f"nickel film: {ni_film:.0f} nm")
print(f"silicide per nm of nickel: {silicide_per_ni:.1f} nm")
print(f"thickness when nickel is used up: {x_max:.0f} nm")
print(f"time when nickel is used up: {t_max:.0f} s")
print(f"exponent when nickel is used up, no extra resistance or clock lag: {n_max:.4f}")
print("all good")
```

Printed output:

```
activation energy: 1.50 eV
prefactor of K: 1.0 cm^2/s
anneal temperature: 550 K
thermal energy kT: 0.04740 eV
old layer x0: 20.0 nm
parabolic constant K: 1.799 nm^2/s
equivalent time t0: 222.3 s
t = 60 s: x = 22.54 nm, exponent n = 0.1063
t = 120 s: x = 24.82 nm, exponent n = 0.1753
t = 240 s: x = 28.84 nm, exponent n = 0.2596
t = 480 s: x = 35.55 nm, exponent n = 0.3417
t = 960 s: x = 46.12 nm, exponent n = 0.4060
t = 1920 s: x = 62.09 nm, exponent n = 0.4481
t = 3840 s: x = 85.50 nm, exponent n = 0.4726
final thickness, converted: 855 angstrom
fitted exponent, all seven points: 0.325
largest misfit of that line: 11.6 % of x
K at 520 K: 0.290 nm^2/s
t0 at 520 K: 1380 s
fitted exponent at 520 K: 0.150
K from x^2 against t: 1.799 nm^2/s
x0 from x^2 against t: 20.00 nm
exponent of x - x0 at first time: 0.944
exponent of x - x0 at last time: 0.617
time to reach n = 0.49: 10893 s
thickness at n = 0.49: 141.4 nm
neglected effects:
s = 1 nm: last x = 84.74 nm, n = 0.4755
s = 10 nm: last x = 78.37 nm, n = 0.4988
s = -10 nm: last x = 93.73 nm, n = 0.4403
crossing of 1/2 for s = 1 nm: x = 440 nm
crossing of 1/2 for s = 10 nm: x = 80.0 nm
time of that crossing: 4001 s
metal excess delta (trial): 0.02
diffusivity D for that delta: 45.0 nm^2/s
loss of K by stored metal: 0.66 %
ramp: from 300 K at 5 K/s
ramp duration: 50 s
ramp as time at anneal temperature: 3.27 s
growth during ramp: 0.15 nm
lag if clock starts with ramp: 46.7 s
n at clock 110 s with that lag: 0.193
change of K for 3 K too hot: 18.7 %
nickel film: 100 nm
silicide per nm of nickel: 1.5 nm
thickness when nickel is used up: 150 nm
time when nickel is used up: 12281 s
exponent when nickel is used up, no extra resistance or clock lag: 0.4911
all good
```
